Trio energy of three adatoms coupled by a surface state: margin comments

The line under comment

E₃ = A sin Φ, with Φ = q_F D + 3δ_F − 3π/4 and
A = (16√2/π^(5/2)) ε_F sin³δ_F / [q_F D √(q_F³ d₁₂ d₂₃ d₃₁)].

Here d₁₂, d₂₃ and d₃₁ are the three distances, D is their sum, q_F is the Fermi wavenumber of the surface band, ε_F is the Fermi energy counted from the band bottom, and δ_F is the s-wave phase shift of one adatom at ε_F. E₃ is the energy of the trimer minus the energies of the separate adatoms and minus the three pair energies. A negative E₃ is a gain in binding.

The question

Three Co adatoms stand in a row on Ag(111), with equal spacings d = 4.8 nm between neighbours. The surface is modelled by a parabolic, spin-degenerate surface band with assumed q_F = 0.8 nm⁻¹ and assumed effective mass 0.4 electron masses. Each adatom is a point scatterer with assumed δ_F = 1.2 rad. Which way, and how far, does E₃ move if one changes the spacing, the place of the middle atom, the band filling, the phase shift or the temperature, each alone?

Comments 1 to 6 secure the formula, and comments 7 to 12 answer the question.

Comment 1. Where the energy comes from

At zero temperature and fixed Fermi level, the energy is the grand potential. If scattering adds ΔN(ε) states below ε, integration by parts gives the energy change −∫ΔN dε, taken up to ε_F. The trace of the Green function is the energy derivative of ln det(ε − H). For point scatterers, after the single-atom parts are split off, this leaves

ΔN = −(2/π) Im ln det M, E = (2/π) Im ∫ ln det M dε.

The factor 2 counts spin. M has ones on its diagonal and −t g_ij elsewhere, where t is the scattering amplitude of one adatom and g_ij is the free propagator between atoms i and j.

Comment 2. Why the factor is 2, and why pairs drop out

For three atoms

det M = 1 − t²(g₁₂² + g₂₃² + g₃₁²) − 2t³ g₁₂ g₂₃ g₃₁.

The cubic term counts the closed loop 1→2→3→1 and its reverse. A pair alone has the determinant 1 − t²g_ij². Subtracting the three pair logarithms from ln det M removes the quadratic terms and leaves −2t³g₁₂g₂₃g₃₁ as the lowest order. Hence, to that order,

E₃ = −(4/π) Im ∫ t³ g₁₂ g₂₃ g₃₁ dε.

Comment 3. The phase carried by one leg

With q = √(2mε)/ħ and Im q ≥ 0, the outgoing propagator in two dimensions is g(r) = −(m/πħ²) K₀(−iqr), where K₀ is the modified Bessel function. The amplitude is t = −(2ħ²/m) e^(iδ) sin δ. It turns the incoming wave J₀ into e^(iδ)(cos δ J₀ − sin δ Y₀), which fixes the meaning of δ. For qr ≫ 1 the product is

t g(r) ≈ sin δ √(2/(πqr)) e^(i(qr + δ + π/4)).

Three legs give the phase qD + 3δ + 3π/4. This is not yet Φ, because the energy integral adds its own share.

Comment 4. Why the Fermi level decides

The integrand is taken to be analytic above the real energy axis and to decay far away, so the path may be bent. Put q = q_F + iy and let y run from infinity down to 0. On this path the three legs carry the factor e^(−yD), so heights y of order 1/D count, and the band bottom leaves no term of its own. With dε = (2ε_F/q_F²) q dq, and with t varying little over a range 1/D of q, the integral becomes

∫ t³g₁₂g₂₃g₃₁ dε ≈ −i (2ε_F/(q_F D)) [t³g₁₂g₂₃g₃₁] at ε_F.

Inserted in comment 2, this gives the prefactor (8/π)(2/π)^(3/2) = 16√2/π^(5/2) and a further phase of π/2. The total added phase is 3π/4 + π/2 = 5π/4, which equals −3π/4 up to a full turn. The formula is thereby derived, with a plus sign in front.

Comment 5. Why sin³δ_F carries no modulus bars

A phase shift is defined up to a multiple of π. Replacing δ_F by δ_F + π reverses both sin³δ_F and sin Φ, so E₃ stays the same. With |sin δ_F|³ it would change sign. The two forms agree for 0 < δ_F < π, the range used here.

Comment 6. Where the power 5/2 comes from

Each leg contributes size^(−1/2), and the energy integral contributes 1/size. Three legs therefore give size^(−5/2). Two legs give size^(−2) for a pair, and the four-leg terms left out in comment 2 give size^(−3). "Size" means that all distances grow by one common factor.

Comment 7. The starting point

In a row, the outer distance is the sum of the inner ones, so D = 2d₃₁ = 4d. The model has ε_F = 61.0 meV and q_F D = 15.4. After removal of two full turns, Φ = 4.04 rad, which lies between π and 3π/2. There the sine is negative and still falling. The trio term therefore binds, and a small advance of the phase strengthens the binding. The formula gives

A = 0.391 meV, E₃ = −0.305 meV.

With t held at its Fermi-level value, the path of comment 4 may be moved so that q runs down the imaginary axis to 0 and then along the real axis to q_F. If the full K₀ replaces its large-distance form on this path, the cubic term becomes −0.272 meV. The responses below use the leading form throughout.

Comment 8. Stretching the row

Reasoning: a larger d lowers the envelope but advances the phase. Two tendencies compete, and the logarithmic slope decides:

d ln|E₃| / d ln d = q_F D cot Φ − 5/2 = 9.79.

The phase wins, so a small stretch strengthens the binding.

Calculation: for d = 4.9 nm, E₃ = −0.348 meV, a relative gain in magnitude of 0.141. The initial slope alone would promise 0.204. The actual gain is smaller because cot Φ falls as Φ approaches 3π/2.

A longer stretch has another outcome. The sign turns when Φ completes its turn, after an increase of d by (2π − 4.04)/(4q_F) = 0.702 nm. At d = 5.8 nm the phase is past that point, and E₃ = 0.199 meV: the trio term now opposes binding. The envelope has meanwhile shrunk to 0.623 of its first value.

Comment 9. Sliding the middle atom

Reasoning: hold the outer atoms and move the middle one by u along the row. The perimeter remains 2d₃₁, so Φ stays fixed and the sign cannot change. The product d₁₂d₂₃ = d² − u² falls whichever way the atom moves, so the magnitude must rise:

|E₃(u)| / |E₃(0)| = 1/√(1 − u²/d²).

Calculation: for u = 1 nm the ratio is 1.02, and E₃ = −0.312 meV. The middle position is thus the weakest point of the trio attraction. This concerns E₃ alone; the pair energies of the moved atom change too and are counted separately.

Comment 10. Filling the band

Reasoning: let the band bottom sink below a fixed Fermi level, with mass, distances and δ_F held. Then ε_F grows as q_F². The denominator of A grows as q_F^(5/2), so A falls as q_F^(−1/2). The phase advances by D times the change of q_F. The slope is

d ln|E₃| / d ln q_F = q_F D cot Φ − 1/2 = 11.8.

It exceeds the slope for stretching by 2, because ε_F supplies two powers of q_F. Stronger binding is expected.

Calculation: raising q_F to 0.82 nm⁻¹ requires a shift of the band bottom by 3.09 meV. It gives E₃ = −0.370 meV, which is 1.21 times the starting value.

Comment 11. Changing the scatterer

Reasoning: a larger δ_F acts twice. It advances Φ three times as fast as δ_F itself, once for each atom in the loop. It also raises sin³δ_F as long as δ_F < π/2. The slope is

d ln|E₃| / dδ_F = 3(cot δ_F + cot Φ) = 3.57 per rad.

Both terms are positive at the starting point, so the two effects add.

Calculation: for δ_F = 1.3 rad, E₃ = −0.402 meV, or 1.32 times the starting value. The envelope accounts for a factor 1.10 of this, and the phase for 1.19.

Comment 12. Warming the electrons

Reasoning: at temperature T the zero-temperature energy is averaged over the Fermi level with the weight −df/dε, where f is the Fermi function. Hold the chemical potential, the distances and t, and take A as constant and Φ as linear in energy across the thermal window. The average then mixes phases on both sides of Φ. The contributions odd about the Fermi level cancel, and the even ones leave

E₃(T) = E₃(0) X/sinh X, X = π k_B T q_F D/(2ε_F).

The factor lies between 0 and 1 for T > 0. Warming weakens the term and leaves its sign unchanged.

Calculation: at 20 K, X = 0.682, the factor is 0.926, and E₃ = −0.283 meV. Since X is proportional to D, a longer row loses a larger fraction at the same temperature.